\section*{Ring modulator: small-signal response and peaking}

\subsection*{Statement}

A ring resonator coupled to one bus waveguide is driven by a laser of constant amplitude and angular frequency $\omega$. Its resonance is modulated as $\omega_r(t)=\omega_0+\delta(t)$. The detuning is $D=\omega-\omega_0$, positive when the laser lies above the resonance. The mode amplitude decays at the rate
\begin{equation}
\gamma=\frac1\tau=\gamma_l+\gamma_e ,\qquad \gamma_l=\frac1{\tau_l},\quad \gamma_e=\frac1{\tau_e},
\end{equation}
where $l$ denotes internal loss and $e$ coupling to the bus. The stored energy decays at $2\gamma$, so the loaded quality factor is $Q=\omega_0/(2\gamma)$.

To first order in $\delta$, the change $T_1$ of the power transmission $T$ obeys $T_1(s)=H(s)\,\delta(s)$ with
\begin{equation}
H(s)=-\frac{4\gamma_e D\,(s+2\gamma_l)}{(D^2+\gamma^2)\,(s^2+2\gamma s+D^2+\gamma^2)} . \label{H}
\end{equation}
The response at modulation frequency $\Omega$ is $H(i\Omega)$. It vanishes at $D=0$. For $D\neq0$ define
\begin{equation}
B=D^2+4\gamma_l^2-\gamma^2,\qquad R=\sqrt{B^2+4\gamma^2D^2}. \label{BR}
\end{equation}
If $R>4\gamma_l^2$, then $|H(i\Omega)|$ has its maximum at $\Omega_p$, and its height relative to $\Omega=0$ is $P$:
\begin{equation}
\Omega_p=\sqrt{R-4\gamma_l^2},\qquad
P=\frac{|H(i\Omega_p)|}{|H(0)|}=\frac{D^2+\gamma^2}{2\gamma_l\sqrt{2(R-B)}} . \label{peak}
\end{equation}
Otherwise $|H(i\Omega)|$ falls monotonically from $\Omega=0$. For $|D|\gg\gamma$ the leading forms are
\begin{equation}
\Omega_p\to|D|,\qquad P\to\frac{D^2}{4\gamma_l\gamma},\qquad |H(0)|\to\frac{8\gamma_e\gamma_l}{|D|^3}. \label{large}
\end{equation}
At critical coupling, $\gamma_l=\gamma_e=\gamma/2$, a peak exists when $D^2>(\sqrt5-2)\gamma^2$.

\subsection*{Question}

A critically coupled silicon ring has $Q=20000$ and a resonance at the vacuum wavelength 1550 nm. The laser is detuned by $D/2\pi=10$ GHz. How do the peak frequency, the peaking $P$ and the low-frequency response $|H(0)|$ change under each of the following changes, made one at a time?
\begin{itemize}
\item[(a)] The detuning is raised to 20 GHz.
\item[(b)] The detuning is lowered to 2 GHz.
\item[(c)] $Q$ is lowered to 10000, with critical coupling kept.
\item[(d)] $\gamma_e$ is doubled at fixed $\gamma_l$.
\item[(e)] The sign of the detuning is reversed.
\end{itemize}

\subsection*{Prediction by reasoning}

The poles of $H$ lie at $s=-\gamma\pm iD$. Detuning moves them along the imaginary direction, and damping moves them away from the imaginary axis. The leading forms \eqref{large} give estimates for (a), (c) and (d).

(a) $D$ doubles. The peak frequency should double, the peaking should rise fourfold, and the low-frequency response should fall to $1/8$.

(b) The ring has $\gamma/2\pi=4.84$ GHz, so the detuning needed for a peak is 2.35 GHz. The new detuning is smaller, and the peak disappears. At $s=0$ the factor $D$ in \eqref{H} falls to $1/5$. The old detuning exceeds $2\gamma$ and the new one is below $\gamma/2$, so $D^2+\gamma^2$ falls by more than a factor 4 and its square by more than 16. The low-frequency response must therefore rise by more than $16/5$.

(c) All decay rates double. The peak frequency should stay, the peaking should fall to $1/4$, and the low-frequency response should rise fourfold.

(d) $\gamma$ grows by $3/2$ while the zero at $s=-2\gamma_l$ stays. The peak frequency should stay, the peaking should fall to $2/3$, and the low-frequency response should double.

(e) $H$ is odd in $D$. The response changes sign at every $\Omega$, and its magnitude stays.

\subsection*{Calculation}

Equations \eqref{H}--\eqref{peak} give the following values. The last column is the change of transmission per unit shift of the resonance frequency $\omega_r/2\pi$.

\begin{center}
\begin{tabular}{lccc}
\hline
Case & $\Omega_p/2\pi$ (GHz) & $P$ & $2\pi|H(0)|$ (GHz$^{-1}$)\\
\hline
Initial & 10.8 & 2.88 & 0.0307\\
(a) & 20.5 & 9.30 & 0.00522\\
(b) & no peak & -- & 0.125\\
(c) & 11.1 & 1.30 & 0.0499\\
(d) & 11.7 & 2.34 & 0.0402\\
(e) & 10.8 & 2.88 & 0.0307\\
\hline
\end{tabular}
\end{center}

The factors relative to the initial state, in the order peak frequency, peaking, low-frequency response, are:
\begin{itemize}
\item[(a)] 1.91, 3.22, 0.170;
\item[(c)] 1.04, 0.452, 1.63;
\item[(d)] 1.09, 0.813, 1.31.
\end{itemize}
In (b) the low-frequency response rises by the factor 4.06. In (a), (c) and (d) the peaking and the low-frequency response change in the predicted direction, but by less than the leading forms state, because $D$ is a small multiple of $\gamma$ here.

\subsection*{Proof}

\textbf{Premises.} One ring mode has amplitude $a$, with $|a|^2$ its energy. The bus waves have amplitudes $S_i$ and $S_o$, with $|S|^2$ their power. Modulation changes $\omega_r$ and leaves $\gamma_l$ and $\gamma_e$ constant. With time dependence $e^{i\omega t}$, coupled-mode theory reads
\begin{equation}
\frac{da}{dt}=\left(i\omega_r-\gamma\right)a-i\mu S_i,\qquad S_o=S_i-i\mu a,\qquad \mu^2=2\gamma_e .
\end{equation}

\textbf{Linearisation.} Put $S_i=Se^{i\omega t}$ and $a=Ae^{i\omega t}$. Then
\begin{equation}
\frac{dA}{dt}=-(\gamma+iD)A+i\delta A-i\mu S .
\end{equation}
For $\delta=0$ the steady state is $A_0=-i\mu S/(\gamma+iD)$, and the amplitude transmission $S_o/S_i$ is
\begin{equation}
t_0=1-\frac{2\gamma_e}{\gamma+iD}=\frac{\gamma_l-\gamma_e+iD}{\gamma+iD}.
\end{equation}
To first order, starting from this steady state, the Laplace transform gives $A_1(s)=iA_0\delta(s)/(s+\gamma+iD)$, and hence
\begin{equation}
t_1(s)=-\frac{i\mu A_1(s)}{S}=-\frac{2i\gamma_e\,\delta(s)}{(\gamma+iD)(s+\gamma+iD)} .
\end{equation}

\textbf{Power.} Since $T=|t|^2$, the first-order change is $t_0^*t_1$ plus its complex conjugate. For real $s$ this is
\begin{equation}
\frac{T_1(s)}{\delta(s)}=\frac{2\gamma_e}{D^2+\gamma^2}\left[\frac{-i(\gamma_l-\gamma_e-iD)}{s+\gamma+iD}+\frac{i(\gamma_l-\gamma_e+iD)}{s+\gamma-iD}\right].
\end{equation}
Over the common denominator $(s+\gamma)^2+D^2$, the bracket has the numerator $-2D(s+\gamma+\gamma_l-\gamma_e)=-2D(s+2\gamma_l)$. This is \eqref{H}, which extends to complex $s$ by analytic continuation.

\textbf{Peak.} Let $v=\Omega^2+4\gamma_l^2$. Then
\begin{equation}
(D^2+\gamma^2-\Omega^2)^2+4\gamma^2\Omega^2=v^2-2Bv+R^2 ,
\end{equation}
so that
\begin{equation}
|H(i\Omega)|^2\propto\frac{v}{v^2-2Bv+R^2}=\frac1{v+R^2/v-2B}.
\end{equation}
The sum $v+R^2/v$ is smallest at $v=R$ and increases beyond it. If $R>4\gamma_l^2$, the point $v=R$ is reached at $\Omega_p$, where the right-hand side equals $1/[2(R-B)]$. At $\Omega=0$ it equals $4\gamma_l^2/(D^2+\gamma^2)^2$. The square root of the ratio is $P$. If $R\le4\gamma_l^2$, the response falls from $\Omega=0$ onwards.

\textbf{Limits.} For $|D|\to\infty$ both $B/D^2$ and $R/D^2$ tend to 1, so $R-B=4\gamma^2D^2/(R+B)\to2\gamma^2$. Inserting this in \eqref{peak}, and $s=0$ in \eqref{H}, gives \eqref{large}. At critical coupling $B=D^2$, and the condition $R>\gamma^2$ becomes $D^4+4\gamma^2D^2>\gamma^4$, which is $D^2>(\sqrt5-2)\gamma^2$.